# Why self-trapping has a barrier in three dimensions but not in one: a numerical check

```python
"""
Result under test: a carrier with on-site adiabatic phonon coupling has
    E[psi] = t*T - Ep*V,  T = sum over bonds |difference of psi|^2,
                          V = sum over sites |psi|^4,  sum |psi|^2 = 1.
In a chain it self-traps without a barrier at any lam = Ep/t; in a simple
cubic lattice every path to a trapped state crosses at least 4*t/lam^2.
Symbols: t hopping, Ep one-site relaxation energy, a lattice spacing,
kappa inverse packet size in 1/a, y = tanh(kappa), p central-site density,
omega = binding energy of the carrier level below the band bottom, over t.
Energies inside the functions are in units of t, zero = band bottom.
"""
from itertools import permutations
import numpy as np
import scipy.sparse as sp
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.signal import fftconvolve
from scipy.sparse.linalg import eigsh

# rough inputs, regime of a hole in caesium iodide
a_nm, t_eV, Ep_eV = 0.46, 0.25, 1.75
phonon_eV, eps_fast, eps_static, temp_K = 0.011, 3.0, 6.0, 300.0
lam = Ep_eV / t_eV


def family_terms(y, d):
    """Closed forms of T and V for the exponential packet in d dimensions."""
    return 2*d*(1 - np.sqrt(1 - y*y)), (y*(1 + y*y)/2)**d


def cubic_orbits(R):
    """Cubic-symmetric functions on |x|,|y|,|z| <= R, zero outside."""
    sites = [(x, y, z) for x in range(R + 1)
             for y in range(x + 1) for z in range(y + 1)]
    number = {s: i for i, s in enumerate(sites)}
    weight = np.array([len(set(permutations(s))) * 2**sum(c > 0 for c in s)
                       for s in sites], float)
    K = 6*np.eye(len(sites))
    for i, s in enumerate(sites):
        for axis in range(3):
            for step in (-1, 1):
                q = list(s)
                q[axis] += step
                q = tuple(sorted((abs(c) for c in q), reverse=True))
                if q in number:
                    K[i, number[q]] -= 1
    return np.array(sites), number, weight, K


def energy(u, K, w, lam):
    return w @ (u*(K @ u)) - lam*(w @ u**4)


def stationary(u, omega, K, w, lam, hold):
    """Newton solution; hold=True keeps the central amplitude fixed."""
    s = 1 if hold else 0
    u = u.copy()
    for _ in range(80):
        force = K @ u + omega*u - 2*lam*u**3
        res = np.append(force[s:], w @ u**2 - 1)
        if np.max(np.abs(res)) < 1e-10:
            return u, omega
        n = len(u) - s
        J = np.zeros((n + 1, n + 1))
        J[:n, :n] = (K + np.diag(omega - 6*lam*u**2))[s:, s:]
        J[:n, n] = u[s:]
        J[n, :n] = 2*(w*u)[s:]
        step = np.linalg.solve(J, -res)
        u[s:] += step[:n]
        omega += step[n]
    raise RuntimeError("Newton iteration did not converge")


def relax(u, K, w, lam, dt, steps):
    """Steepest descent of the energy at fixed norm."""
    u = u/np.sqrt(w @ u**2)
    for _ in range(steps):
        u = u - dt*(K @ u - 2*lam*u**3)
        u = u/np.sqrt(w @ u**2)
    return u


# ---------- chain ----------
half = 200
n = np.arange(-half, half + 1)
K1 = sp.diags([-1, 2, -1], [-1, 0, 1], shape=(len(n), len(n)), format="csr")
w1 = np.ones(len(n))
for y in (0.1, 0.5, 0.9):
    psi = np.sqrt(y)*np.exp(-np.arctanh(y)*abs(n))
    T, V = family_terms(y, 1)
    assert abs(psi @ psi - 1) < 1e-8
    assert abs(psi @ (K1 @ psi) - T) < 1e-8 and abs(np.sum(psi**4) - V) < 1e-8

y_grid = np.linspace(1e-5, 1 - 1e-7, 200001)
for test_lam in (0.05, 0.4, 1, 3, lam, 20):
    T, V = family_terms(y_grid, 1)
    slope = np.sign(np.diff(T - test_lam*V))
    assert slope[0] < 0 and np.count_nonzero(np.diff(slope)) <= 1

weak = 0.4
broad = np.exp(-np.arctanh(0.05)*abs(n))
chain_weak = relax(broad, K1, w1, weak, 0.2, 8000)
E1_weak = energy(chain_weak, K1, w1, weak)
assert abs(E1_weak/(-weak**2/12) - 1) < 0.02     # lattice correction ~kappa^2
chain = relax(broad, K1, w1, lam, 0.2, 8000)
E1 = energy(chain, K1, w1, lam)
T, V = family_terms(y_grid, 1)
E1_family = np.min(T - lam*V)
assert E1 <= E1_family + 1e-7 and E1_family - E1 < 0.1

# adiabatic surface: carrier level in the relaxed well plus elastic energy
for state, coupling, value in ((chain, lam, E1), (chain_weak, weak, E1_weak)):
    well = K1.toarray() - np.diag(2*coupling*state**2)
    total = np.linalg.eigvalsh(well)[0] + coupling*np.sum(state**4)
    assert abs(total - value) < 1e-6

# ---------- cubic lattice: scaling and inequality ----------
R = 14
sites, number, w, K = cubic_orbits(R)
Ks = sp.csr_matrix(K)


def packet(y):
    return y**1.5*np.exp(-np.arctanh(y)*sites.sum(axis=1))


T, V = family_terms(0.6, 3)
u = packet(0.6)
assert abs(w @ (u*(K @ u)) - T) < 1e-5 and abs(w @ u**4 - V) < 1e-5


def box_terms(psi):
    """T split by direction, and V, for a normalized array, zero outside."""
    psi = np.pad(psi/np.sqrt(np.sum(psi**2)), 1)
    return [np.sum(np.diff(psi, axis=k)**2) for k in range(3)], np.sum(psi**4)


g = np.arange(-30, 31)
terms = []
for width in (3.0, 6.0):
    line = np.exp(-g**2/(2*width**2))
    parts, quartic = box_terms(line[:, None, None]*line[None, :, None]*line)
    terms.append((sum(parts), quartic))
slope_T = np.log2(terms[1][0]/terms[0][0])
slope_V = np.log2(terms[1][1]/terms[0][1])
assert abs(slope_T + 2) < 0.03 and abs(slope_V + 3) < 0.03

rng = np.random.default_rng(1)
worst = 0.0
for trial in range(300):
    array = rng.normal(size=(7, 7, 7))
    r2 = sum((c - 3.0)**2 for c in np.indices(array.shape))
    mix = rng.uniform(0, 1)
    array = (1 + mix*array)*np.exp(-r2*rng.uniform(0.02, 2))
    parts, quartic = box_terms(array)
    worst = max(worst, quartic/np.sqrt(np.prod(parts)))
    assert quartic <= (sum(parts)/3)**1.5
assert worst < 1

# ---------- cubic lattice: path at fixed central density ----------
p_grid = np.linspace(0.95, 0.05, 37)
u = packet(p_grid[0]**(1/3))
omega = 2*lam*p_grid[0] - 6 - 2.0
path, omegas = [], []
for p in p_grid:
    u[0] = np.sqrt(p)
    u, omega = stationary(u, omega, K, w, lam, True)
    assert u.min() > 0
    path.append(u.copy())
    omegas.append(omega)
E_path = np.array([energy(v, K, w, lam) for v in path])
assert np.count_nonzero(np.diff(np.sign(np.diff(E_path)))) == 1
top = int(np.argmax(E_path))
saddle, om_s = stationary(path[top], omegas[top], K, w, lam, False)
trap, om_t = stationary(path[0], omegas[0], K, w, lam, False)
E_saddle, E_trap = energy(saddle, K, w, lam), energy(trap, K, w, lam)
lower = 4/lam**2
T, V = family_terms(y_grid, 3)
upper = np.max(T - lam*V)
assert E_trap < 0 and lower < E_saddle < upper
assert abs(E_saddle - E_path[top]) < 0.02
assert abs(E_trap - (6 - lam - 3/lam)) < 0.05

# the carrier is in its lowest level in both relaxed wells
root = np.sqrt(w)
for state, om in ((saddle, om_s), (trap, om_t)):
    sym = root[:, None]*K/root[None, :] - np.diag(2*lam*state**2)
    assert abs(np.linalg.eigvalsh(sym)[0] + om) < 1e-7

# box size
_, _, w_small, K_small = cubic_orbits(10)
s_small, _ = stationary(saddle[:len(w_small)], om_s, K_small, w_small,
                        lam, False)
box_shift = abs(energy(s_small, K_small, w_small, lam)/E_saddle - 1)
assert box_shift < 0.05

# one unstable direction on the full lattice, without imposed symmetry
coords = np.abs(np.indices((2*R + 1,)*3) - R).reshape(3, -1).T
coords = -np.sort(-coords, axis=1)
table = np.zeros((R + 1,)*3, int)
for s, i in number.items():
    table[s] = i
full_index = table[coords[:, 0], coords[:, 1], coords[:, 2]]
m = 2*R + 1
D = sp.diags([-1, 2, -1], [-1, 0, 1], shape=(m, m))
I = sp.identity(m)
K_full = (sp.kron(sp.kron(D, I), I) + sp.kron(sp.kron(I, D), I)
          + sp.kron(sp.kron(I, I), D))
hess = (K_full + sp.diags(om_s - 6*lam*saddle[full_index]**2)).tocsr()
start = rng.normal(size=m**3)
curv = np.sort(eigsh(hess, k=2, which="SA", tol=1e-2, ncv=40, v0=start,
                     return_eigenvectors=False))
assert curv[0] < 0 < curv[1]

# the same descent as in the chain, from a broad and from a narrow packet
spread = relax(packet(0.4), Ks, w, lam, 0.1, 3000)
narrow = relax(packet(0.9), Ks, w, lam, 0.1, 3000)
E_spread = energy(spread, K, w, lam)
assert 0 < E_spread < 0.05 and spread[0]**2 < 0.01
assert abs(energy(narrow, K, w, lam) - E_trap) < 1e-6

# coupling at which trapped and extended states have equal energy
_, _, w6, K6 = cubic_orbits(6)


def trap_energy(x):
    v, _ = stationary(trap[:len(w6)], 2*x - 6, K6, w6, x, False)
    return energy(v, K6, w6, x)


lam_c = brentq(trap_energy, 5.0, 6.5)
assert lam > lam_c

# ---------- neglected effects ----------
coulomb = sc.e/(4*np.pi*sc.epsilon_0)*1e9          # eV nm
polar = 1/eps_fast - 1/eps_static
mass = sc.hbar**2/(2*t_eV*sc.e*(a_nm*1e-9)**2)/sc.m_e
k = np.arange(-2*R, 2*R + 1)
dist = np.sqrt(k[:, None, None]**2 + k[None, :, None]**2 + k**2)
kernel = np.where(dist > 0, 1/np.maximum(dist, 1), 0.0)


def polar_energy(density):
    """Long-range relaxation energy between different sites, eV."""
    rho = density.reshape(m, m, m)
    pot = fftconvolve(rho, kernel, mode="same")
    return -0.5*polar*coulomb/a_nm*np.sum(rho*pot)


size = 4.0
ball = np.exp(-(sites**2).sum(axis=1)/size**2)
ball = ball/(w @ ball)
C = polar*coulomb/np.sqrt(2*np.pi)
assert abs(polar_energy(ball[full_index])/(-C/(size*a_nm)) - 1) < 0.03
A = 1.5*t_eV*a_nm**2
large_polaron = -C**2/(4*A)                        # minimum of A/L^2 - C/L
large_size = 2*A/C
polar_saddle = polar_energy(saddle[full_index]**2)
polar_trap = polar_energy(trap[full_index]**2)
barrier = E_saddle*t_eV
barrier_polar = barrier + polar_saddle - large_polaron
kT = sc.k*temp_K/sc.e

densities = [np.zeros(len(w))] + [v**2 for v in path[::-1]]
heights = np.maximum(np.append(0.0, E_path[::-1]), 0)*t_eV
action = 0.0
for i in range(1, len(heights)):
    ds = np.sqrt(w @ (densities[i] - densities[i - 1])**2)
    action += 0.5*(np.sqrt(heights[i]) + np.sqrt(heights[i - 1]))*ds
tunnel = 4*np.sqrt(Ep_eV)/phonon_eV*action

# ---------- output ----------
print(f"spacing a = {a_nm} nm, hopping t = {t_eV} eV, Ep = {Ep_eV} eV")
print(f"coupling lam = Ep/t = {lam:.2f}; band mass = {mass:.2f} m_e")
print(f"phonon energy = {phonon_eV} eV; permittivities {eps_fast}, {eps_static}")
print(f"size exponents, 3D Gaussian: T {slope_T:.3f}, V {slope_V:.3f}")
print("exponential packet, energies in eV (kinetic, attraction, sum)")
for kappa in (0.05, 0.1, 0.2, 0.5, 1.0, 2.0, 3.0):
    row = f"a/kappa = {a_nm/kappa:6.3f} nm"
    for d in (1, 3):
        T, V = family_terms(np.tanh(kappa), d)
        row += (f" | {d}D {t_eV*T:.5f} {-Ep_eV*V:.5f}"
                f" {t_eV*T - Ep_eV*V:+.5f}")
    print(row)
print(f"chain, trapped energy = {E1*t_eV:.4f} eV")
print(f"chain, best exponential packet = {E1_family*t_eV:.4f} eV")
print(f"chain, central density = {chain[half]**2:.4f}")
print(f"weak chain, lam = {weak}: Ep = {weak*t_eV:.3f} eV")
print(f"weak chain, relaxed energy = {E1_weak*t_eV*1e3:.3f} meV")
print(f"weak chain, -Ep^2/(12t) = {-weak**2/12*t_eV*1e3:.3f} meV")
print(f"cubic, largest V/(product of gradient norms) = {worst:.3f}")
print("cubic, relaxed path: central density p, energy in eV")
for i in range(0, len(p_grid), 4):
    print(f"  p = {p_grid[i]:.3f}  E = {E_path[i]*t_eV:+.4f}")
print(f"cubic, trapped energy = {E_trap*t_eV:.4f} eV")
print(f"cubic, t(6-lam-3/lam) = {(6 - lam - 3/lam)*t_eV:.4f} eV")
print(f"cubic, trapped central density = {trap[0]**2:.4f}")
print(f"cubic, critical coupling lam_c = {lam_c:.3f}")
print(f"cubic, critical Ep = {lam_c*t_eV:.3f} eV")
print(f"barrier: lower bound 4t/lam^2 = {lower*t_eV:.4f} eV")
print(f"barrier: relaxed saddle = {barrier:.4f} eV = {E_saddle:.3f} t")
print(f"barrier: exponential packets = {upper*t_eV:.4f} eV")
print(f"saddle central density = {saddle[0]**2:.3f}")
print(f"saddle level below band bottom = {om_s*t_eV:.4f} eV")
print(f"saddle tail length = {a_nm/np.sqrt(om_s):.2f} nm")
print(f"saddle change with smaller box = {100*box_shift:.2f} %")
print(f"saddle lowest two curvatures = {curv[0]:.2f}, {curv[1]:.3f} t")
print(f"cubic, broad packet relaxes to p = {spread[0]**2:.5f},"
      f" E = {E_spread*t_eV:.4f} eV (box)")
print(f"polar energy at saddle = {polar_saddle:.4f} eV")
print(f"polar energy in trap = {polar_trap:.4f} eV")
print(f"large polaron (Gaussian) = {large_polaron:.4f} eV,"
      f" size {large_size:.2f} nm")
print(f"barrier with polar part, first order = {barrier_polar:.4f} eV")
print(f"kT at {temp_K:.0f} K = {kT:.4f} eV; barrier/kT = {barrier/kT:.2f}")
print(f"polar-corrected barrier/kT = {barrier_polar/kT:.2f}")
print(f"phonon energy/t = {phonon_eV/t_eV:.3f}")
print(f"tunnelling exponent along path, overestimated by using E[psi] = {tunnel:.1f}")
print("tests ok")
```

Running it gives:

```
spacing a = 0.46 nm, hopping t = 0.25 eV, Ep = 1.75 eV
coupling lam = Ep/t = 7.00; band mass = 0.72 m_e
phonon energy = 0.011 eV; permittivities 3.0, 6.0
size exponents, 3D Gaussian: T -1.985, V -3.000
exponential packet, energies in eV (kinetic, attraction, sum)
a/kappa =  9.200 nm | 1D 0.00062 -0.04382 -0.04320 | 3D 0.00187 -0.00003 +0.00185
a/kappa =  4.600 nm | 1D 0.00249 -0.08808 -0.08559 | 3D 0.00747 -0.00022 +0.00725
a/kappa =  2.300 nm | 1D 0.00984 -0.17943 -0.16960 | 3D 0.02951 -0.00189 +0.02762
a/kappa =  0.920 nm | 1D 0.05659 -0.49070 -0.43411 | 3D 0.16977 -0.03858 +0.13119
a/kappa =  0.460 nm | 1D 0.17597 -1.05292 -0.87695 | 3D 0.52792 -0.38116 +0.14676
a/kappa =  0.230 nm | 1D 0.36710 -1.62745 -1.26035 | 3D 1.10130 -1.40750 -0.30621
a/kappa =  0.153 nm | 1D 0.45034 -1.73276 -1.28242 | 3D 1.35101 -1.69878 -0.34777
chain, trapped energy = -1.2858 eV
chain, best exponential packet = -1.2858 eV
chain, central density = 0.9896
weak chain, lam = 0.4: Ep = 0.100 eV
weak chain, relaxed energy = -3.349 meV
weak chain, -Ep^2/(12t) = -3.333 meV
cubic, largest V/(product of gradient norms) = 0.455
cubic, relaxed path: central density p, energy in eV
  p = 0.950  E = -0.3573
  p = 0.850  E = -0.2607
  p = 0.750  E = -0.1435
  p = 0.650  E = -0.0390
  p = 0.550  E = +0.0441
  p = 0.450  E = +0.1021
  p = 0.350  E = +0.1329
  p = 0.250  E = +0.1350
  p = 0.150  E = +0.1066
  p = 0.050  E = +0.0465
cubic, trapped energy = -0.3611 eV
cubic, t(6-lam-3/lam) = -0.3571 eV
cubic, trapped central density = 0.9650
cubic, critical coupling lam_c = 5.408
cubic, critical Ep = 1.352 eV
barrier: lower bound 4t/lam^2 = 0.0204 eV
barrier: relaxed saddle = 0.1377 eV = 0.551 t
barrier: exponential packets = 0.1872 eV
saddle central density = 0.293
saddle level below band bottom = 0.0272 eV
saddle tail length = 1.39 nm
saddle change with smaller box = 0.03 %
saddle lowest two curvatures = -6.74, 0.135 t
cubic, broad packet relaxes to p = 0.00031, E = 0.0080 eV (box)
polar energy at saddle = -0.1159 eV
polar energy in trap = -0.0175 eV
large polaron (Gaussian) = -0.0289 eV, size 1.66 nm
barrier with polar part, first order = 0.0507 eV
kT at 300 K = 0.0259 eV; barrier/kT = 5.33
polar-corrected barrier/kT = 1.96
phonon energy/t = 0.044
tunnelling exponent along path, overestimated by using E[psi] = 86.7
tests ok
```
